# Decay of a surface corrugation by isotropic surface diffusion: test program

```python
"""
Result under test: a small corrugation h = a cos(k x) on an isotropic solid,
relaxing by surface diffusion, decays at the rate B k^4, where
B = D_s * gamma * Omega^2 * nu / (k_B T).
D_s: mass-transfer surface diffusion coefficient; gamma: surface energy;
Omega: atomic volume; nu: areal site density; T: temperature.
Main units: nm, s, eV.  Material inputs are rough values for copper, except
the anisotropy, whose form and size are assumed for illustration.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp

# ---------------- inputs ----------------
temperature = 1000.0                  # K
gamma_si = 1.7                        # J/m^2
lattice = 0.36                        # nm, fcc cube edge
diffusion_cm2 = 1e-6                  # cm^2/s, surface, mass transfer
bulk_diffusion_cm2 = 1e-11            # cm^2/s
vapour_torr = 1e-8                    # Torr
atom_mass_u = 63.5                    # atomic mass units
anisotropy = 0.01                     # gamma(theta) = gamma(1 + eps cos 4theta)
stress_mpa, young_gpa, poisson = 10.0, 100.0, 0.35
period, amplitude, thickness = 1000.0, 20.0, 1000.0   # nm

kT = const.k * temperature / const.e
gamma = gamma_si / const.e * 1e-18    # eV/nm^2
omega = lattice**3 / 4
sites = omega**(-2 / 3)
diffusion = diffusion_cm2 * 1e14      # nm^2/s
bulk_diffusion = bulk_diffusion_cm2 * 1e14
k = 2 * np.pi / period
B = diffusion * gamma * omega**2 * sites / kT
rate = B * k**4
peak_mu = gamma * omega * k**2 * amplitude / kT

# ------- chemical potential: energy variation against curvature -------
x = np.linspace(0, 2 * np.pi, 512, endpoint=False)
slope = -0.9 * np.sin(x) + 0.4 * np.cos(2 * x)
second = -0.9 * np.cos(x) - 0.8 * np.sin(2 * x)
bump = np.exp(np.sin(x))
bump_slope = np.cos(x) * bump


def mean_length(step):
    return np.mean(np.sqrt(1 + (slope + step * bump_slope)**2))


variation = (mean_length(1e-4) - mean_length(-1e-4)) / 2e-4
curvature = -second / (1 + slope**2)**1.5
assert abs(variation - np.mean(curvature * bump)) < 1e-6

# ------- flux law: adatoms hopping on a ring and exchanging with the solid ---
ring = 200
phase = 2 * np.pi * np.arange(ring) / ring
hops = np.roll(np.eye(ring), 1, 0) + np.roll(np.eye(ring), -1, 0)
hops -= 2 * np.eye(ring)              # unit hop rate to each neighbour
equilibrium = np.exp(peak_mu * np.cos(phase))
dk2 = (2 * np.pi / ring)**2           # adatom diffusivity times k^2
transport = []
for exchange in (1.0, dk2):
    density = np.linalg.solve(exchange * np.eye(ring) - hops,
                              exchange * equilibrium)
    growth = exchange * (density - equilibrium)
    ratio = -2 * np.mean(growth * np.cos(phase)) / (dk2 * peak_mu)
    transport.append(ratio)
    # tolerance: lattice error of order dk2
    assert abs(ratio - 1 / (1 + dk2 / exchange)) < 1e-3


# ------- full nonlinear evolution of a polygonal surface -------
def evolve(box, start, duration):
    """Energy gradient, flux and conservation on a periodic polygon."""
    dx = box / len(start)

    def velocity(t, h):
        dh = np.roll(h, -1) - h
        ds = np.sqrt(dx**2 + dh**2)
        tension = gamma * dh / ds
        mu = omega * (np.roll(tension, 1) - tension) / dx
        flux = -diffusion * sites / kT * (np.roll(mu, -1) - mu) / ds
        return -omega * (flux - np.roll(flux, 1)) / dx

    # Jacobian near the flat surface: only guides the Newton iterations
    jacobian = np.array([velocity(0, 1e-3 * e) / 1e-3
                         for e in np.eye(len(start))]).T
    run = solve_ivp(velocity, (0, duration), start, method="Radau",
                    jac=jacobian, rtol=1e-9,
                    atol=1e-10 * np.max(np.abs(start)), t_eval=[duration])
    assert run.success
    return run.y[:, -1]


def mode_amplitude(h, m):
    return 2 * abs(np.fft.rfft(h)[m]) / len(h)


# three modes together on one grid
box, nodes, modes = 2000.0, 160, np.array([1, 2, 4])
angle = 2 * np.pi * np.arange(nodes) / nodes
start = 0.01 * sum(np.cos(m * angle) for m in modes)
duration = 1 / (B * (2 * np.pi * 4 / box)**4)
final = evolve(box, start, duration)
measured = np.array([np.log(mode_amplitude(start, m) / mode_amplitude(final, m))
                     / duration for m in modes])
predicted = B * (2 * np.pi * modes / box)**4
# grid error is (k dx)^2/6, at most 0.41 percent here
assert np.all(np.abs(measured / predicted - 1) < 0.006)
exponent = np.polyfit(np.log(modes), np.log(measured), 1)[0]
assert abs(exponent - 4) < 0.01

# finite slope, compared with a tiny corrugation on the same grid
angle = 2 * np.pi * np.arange(96) / 96
time_tenth = np.log(10) / rate
fractions = []
for a0 in (amplitude, 0.01):
    end = evolve(period, a0 * np.cos(angle), time_tenth)
    fractions.append(mode_amplitude(end, 1) / a0)
excess = fractions[0] / fractions[1] - 1
slope_sq = (amplitude * k)**2
excess_formula = 1 / np.sqrt(1 - 0.75 * slope_sq * (1 - 0.01)) - 1
# tolerance: next order in the squared slope
assert abs(excess / excess_formula - 1) < 0.10

# ------- bulk diffusion: Laplace equation in a film on a blocking substrate --
cells = 400
dz = thickness / cells
matrix = (np.diag(np.full(cells + 1, -2 - (k * dz)**2))
          + np.diag(np.ones(cells), 1) + np.diag(np.ones(cells), -1))
matrix[0, :] = 0
matrix[0, 0] = 1
matrix[-1, -2] = 2
source = np.zeros(cells + 1)
source[0] = 1
potential = np.linalg.solve(matrix, source)
gradient = (3 * potential[0] - 4 * potential[1] + potential[2]) / (2 * dz)
assert abs(gradient / k - 1) < 1e-3
bulk_rate = bulk_diffusion * gamma * omega * k**3 / kT

# ------- evaporation: flux formula against the Maxwell distribution -------
mass = atom_mass_u * const.atomic_mass
pressure = vapour_torr * const.torr
kT_si = const.k * temperature
vapour_flux = pressure / np.sqrt(2 * np.pi * mass * kT_si)
speed = np.sqrt(kT_si / mass)
integral = quad(lambda v: v * np.exp(-v * v / 2) / np.sqrt(2 * np.pi), 0, 12)[0]
assert abs(pressure / kT_si * speed * integral / vapour_flux - 1) < 1e-8
evaporation_rate = omega**2 * vapour_flux * 1e-18 * gamma * k**2 / kT

# ------- anisotropy: energy of a shallow corrugation gives the stiffness -----
shallow = 0.01 * np.sin(x)
energy = np.mean((1 + anisotropy * np.cos(4 * np.arctan(shallow)))
                 * np.sqrt(1 + shallow**2))
stiffness = (energy - (1 + anisotropy)) / (0.5 * np.mean(shallow**2))
assert abs(stiffness - (1 - 15 * anisotropy)) < 1e-3

# ------- film stress: first-order elastic field under the corrugation -------
X, Z, A = sp.symbols("X Z A", real=True)
K, S, Y, P = sp.symbols("K S Y P", positive=True)
surface = A * sp.cos(K * X)
airy = S * Z**2 / 2 - S * A * Z * sp.exp(K * Z) * sp.cos(K * X)
sxx, szz = sp.diff(airy, Z, 2), sp.diff(airy, X, 2)
sxz = -sp.diff(airy, X, Z)
syy = S + P * (sxx + szz - S)         # no change of strain along the ridges
biharmonic = (sp.diff(airy, X, 4) + 2 * sp.diff(airy, X, 2, Z, 2)
              + sp.diff(airy, Z, 4))
assert sp.simplify(biharmonic) == 0


def first_order(expression):
    return sp.simplify(sp.diff(expression.subs(Z, surface), A).subs(A, 0))


tilt = sp.diff(surface, X)
assert first_order(sxz - tilt * sxx) == 0
assert first_order(szz - tilt * sxz) == 0
density_elastic = (sxx**2 + syy**2 + szz**2
                   - 2 * P * (sxx * syy + syy * szz + szz * sxx)
                   + 2 * (1 + P) * sxz**2) / (2 * Y)
expected = -2 * (1 - P**2) * S**2 * K * sp.cos(K * X) / Y
assert sp.simplify(first_order(density_elastic) - expected) == 0
stress_fraction = (2 * (1 - poisson**2) * (stress_mpa * 1e6)**2
                   / (young_gpa * 1e9 * gamma_si * k * 1e9))

# ---------------- printed numbers ----------------
print("INPUTS (rough values for copper; anisotropy, stress, geometry assumed)")
print(f"temperature = {temperature:.0f} K")
print(f"surface energy = {gamma_si:.1f} J/m^2")
print(f"fcc cube edge = {lattice:.2f} nm")
print(f"surface diffusion coefficient = {diffusion_cm2:.0e} cm^2/s")
print(f"bulk diffusion coefficient = {bulk_diffusion_cm2:.0e} cm^2/s")
print(f"vapour pressure = {vapour_torr:.0e} Torr")
print(f"atomic mass = {atom_mass_u:.1f} u")
print(f"anisotropy coefficient = {anisotropy:.2f}")
print(f"film stress = {stress_mpa:.0f} MPa")
print(f"Young modulus = {young_gpa:.0f} GPa")
print(f"Poisson ratio = {poisson:.2f}")
print(f"period = {period:.0f} nm")
print(f"initial amplitude = {amplitude:.0f} nm")
print(f"film thickness = {thickness:.0f} nm")
print("DERIVED")
print(f"k_B T = {kT:.5f} eV")
print(f"surface energy = {gamma:.3f} eV/nm^2")
print(f"atomic volume = {omega:.5f} nm^3")
print(f"site density = {sites:.2f} nm^-2")
print(f"wavenumber k = {k:.6f} nm^-1")
print(f"B = {B:.4e} nm^4/s")
print(f"decay rate B k^4 = {rate:.5f} s^-1")
print(f"lifetime = {1 / rate:.2f} s")
print(f"time to one tenth, linear law = {time_tenth:.2f} s")
print("NONLINEAR SIMULATION, THREE SMALL MODES TOGETHER")
for m, r, p in zip(modes, measured, predicted):
    print(f"period {box / m:.0f} nm: simulated rate = {r:.6f} s^-1")
    print(f"   B k^4 = {p:.6f} s^-1, lifetime = {1 / p:.3f} s")
print(f"fitted power of k = {exponent:.4f}")
print("HOPPING MODEL, TRANSPORT / LOCAL-EQUILIBRIUM LAW")
print(f"fast exchange = {transport[0]:.4f}")
print(f"exchange rate equal to D_ad k^2 = {transport[1]:.4f}")
print("SIZE OF NEGLECTED EFFECTS")
print(f"largest initial slope a k = {amplitude * k:.4f}")
print(f"initial rate reduction by slope = {75 * slope_sq:.2f} %")
print(f"amplitude excess at that time, simulated = {100 * excess:.3f} %")
print(f"amplitude excess, cubic theory = {100 * excess_formula:.3f} %")
print(f"peak mu/(k_B T) = {peak_mu:.2e}")
print(f"bulk diffusion rate = {bulk_rate:.2e} s^-1")
print(f"bulk / surface rate = {100 * bulk_rate / rate:.2f} %")
print(f"evaporation rate = {evaporation_rate:.2e} s^-1")
print(f"evaporation / surface rate = {evaporation_rate / rate:.1e}")
print(f"stiffness / mean surface energy = {stiffness:.3f}")
print(f"stress / capillary driving force = {stress_fraction:.2e}")
print("PASS")
```

Running it gives:

```
INPUTS (rough values for copper; anisotropy, stress, geometry assumed)
temperature = 1000 K
surface energy = 1.7 J/m^2
fcc cube edge = 0.36 nm
surface diffusion coefficient = 1e-06 cm^2/s
bulk diffusion coefficient = 1e-11 cm^2/s
vapour pressure = 1e-08 Torr
atomic mass = 63.5 u
anisotropy coefficient = 0.01
film stress = 10 MPa
Young modulus = 100 GPa
Poisson ratio = 0.35
period = 1000 nm
initial amplitude = 20 nm
film thickness = 1000 nm
DERIVED
k_B T = 0.08617 eV
surface energy = 10.611 eV/nm^2
atomic volume = 0.01166 nm^3
site density = 19.44 nm^-2
wavenumber k = 0.006283 nm^-1
B = 3.2571e+07 nm^4/s
decay rate B k^4 = 0.05076 s^-1
lifetime = 19.70 s
time to one tenth, linear law = 45.36 s
NONLINEAR SIMULATION, THREE SMALL MODES TOGETHER
period 2000 nm: simulated rate = 0.003172 s^-1
   B k^4 = 0.003173 s^-1, lifetime = 315.189 s
period 1000 nm: simulated rate = 0.050711 s^-1
   B k^4 = 0.050763 s^-1, lifetime = 19.699 s
period 500 nm: simulated rate = 0.808876 s^-1
   B k^4 = 0.812210 s^-1, lifetime = 1.231 s
fitted power of k = 3.9972
HOPPING MODEL, TRANSPORT / LOCAL-EQUILIBRIUM LAW
fast exchange = 0.9989
exchange rate equal to D_ad k^2 = 0.5000
SIZE OF NEGLECTED EFFECTS
largest initial slope a k = 0.1257
initial rate reduction by slope = 1.18 %
amplitude excess at that time, simulated = 0.588 %
amplitude excess, cubic theory = 0.591 %
peak mu/(k_B T) = 1.13e-03
bulk diffusion rate = 3.56e-04 s^-1
bulk / surface rate = 0.70 %
evaporation rate = 9.22e-09 s^-1
evaporation / surface rate = 1.8e-07
stiffness / mean surface energy = 0.850
stress / capillary driving force = 1.64e-04
PASS
```
